**Numerical test of oxygen relaxation through a cap**

For a well-mixed film of thickness $L$ under a cap of thickness $d$, the relaxation time is $\tau=Ld/(sD)$ when $sd/L$ is small and oxygen exchange at both faces of the cap is fast; $D$ is the oxygen diffusivity in the cap and $s$ the cap-to-film partition ratio. The program solves the diffusion problem by finite volumes and diagonalization, and asserts that the film's decay curve and the scaling of its slowest time agree with this law within an error set by $sd/L$. It also asserts the slowest-mode condition $\beta\tan\beta=sd/L$, its expansion for small storage, and the failure of the simple law at $sd/L=50$. A further assertion compares the integral relaxation time, including film diffusion and surface exchange, with its closed formula for four parameter sets. For a film with saturable sites, direct integration of the nonlinear balance is compared with the derived 1/e time. The output gives $\tau=4000$ s for the example and 4312 s for the integral time with cap storage, film diffusion and outer-surface exchange included, assuming local equilibrium between cap and film. In the example, a 10 K change of anneal temperature shifts $\tau$ by more than these corrections do. Site saturation also shifts the 1/e time by more in the tested case, a factor-two activity step ending at half filling; at low filling its effect can be smaller than the corrections.

## Program and output

```python
"""
Oxygen relaxation of a film under a cap.
Result under test: a well-mixed film (thickness L) below a cap (thickness d,
oxygen diffusivity D) relaxes exponentially with time tau = L*d/(s*D), where
s = c_cap/c_film at equilibrium, provided that s*d/L is small and that
oxygen exchange at both faces of the cap is fast.
Also tested: the slowest mode with cap storage, beta*tan(beta) = s*d/L, and
the exact integral relaxation time with finite film diffusivity D_film and
finite surface exchange coefficient k (defined on the cap concentration):
T = L*d/(s*D) + d^2/(2*D) + L^2/(3*D_film) + L/(s*k) + d/k.
Lengths are in nm and times in s inside the program.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq


def simple_time(s, D, d, L):
    return L * d / (s * D)


def integral_time(s, D, d, L, D_film=np.inf, k=np.inf):
    return (L * d / (s * D) + d**2 / (2 * D) + L**2 / (3 * D_film)
            + L / (s * k) + d / k)


def diffusion_modes(s, D, d, L, D_film=np.inf, k=np.inf, cells=200):
    """Finite-volume diffusion in cap and film, starting from unit deficit.
    Returns decay rates and their amplitudes in the film-averaged deficit.
    The unknown is c/s in the cap and c in the film, continuous between them."""
    film_cells = 1 if np.isinf(D_film) else cells
    h_cap, h_film = d / cells, L / film_cells
    capacity = np.concatenate([np.full(cells, s * h_cap),
                               np.full(film_cells, h_film)])
    resistance = np.concatenate([
        [h_cap / (2 * s * D) + 1 / (s * k)],
        np.full(cells - 1, h_cap / (s * D)),
        [h_cap / (2 * s * D) + h_film / (2 * D_film)],
        np.full(film_cells - 1, h_film / D_film)])
    conductance = 1 / resistance
    diagonal = (conductance + np.append(conductance[1:], 0.0)) / capacity
    off_diagonal = -conductance[1:] / np.sqrt(capacity[1:] * capacity[:-1])
    rates, vectors = eigh_tridiagonal(diagonal, off_diagonal)
    root_capacity = np.sqrt(capacity)
    film_weight = root_capacity / L
    film_weight[:cells] = 0.0
    amplitudes = (film_weight @ vectors) * (root_capacity @ vectors)
    return rates, amplitudes


def film_deficit(times, modes):
    rates, amplitudes = modes
    return np.exp(-np.outer(times, rates)) @ amplitudes


def slowest_beta(epsilon):
    return brentq(lambda b: b * np.sin(b) - epsilon * np.cos(b),
                  1e-9, np.pi / 2, xtol=1e-14)


# Example inputs: rough, round values for a capped oxide transistor channel
L, d, s = 40.0, 10.0, 0.01
D_cm2, D_film_cm2 = 1e-13, 5e-14
nm2_per_cm2 = (constants.centi / constants.nano)**2
D, D_film = D_cm2 * nm2_per_cm2, D_film_cm2 * nm2_per_cm2
k = 20.0
T_anneal, T_use, activation_eV = 623.0, 350.0, 1.2
hour = constants.hour

tau = simple_time(s, D, d, L)
epsilon = s * d / L

# The simple law against full cap diffusion: whole curve and parameter scaling
modes_mixed = diffusion_modes(s, D, d, L)
times = np.linspace(0, 5 * tau, 501)
curve_error = np.max(np.abs(film_deficit(times, modes_mixed)
                            - np.exp(-times / tau)))
assert curve_error < epsilon
for case in [(s, D, d, L), (2 * s, D, d, L), (s, 3 * D, d, L),
             (s, D, 2 * d, L), (s, D, d, 2 * L)]:
    slow = 1 / diffusion_modes(*case)[0][0]
    assert abs(slow / simple_time(*case) - 1) < case[0] * case[2] / case[3]

# Slowest mode from the transcendental condition against diagonalization
for ratio in [0.0025, 0.25, 5.0, 50.0]:
    s_case = ratio * L / d
    from_modes = 1 / diffusion_modes(s_case, D, d, L)[0][0]
    from_root = d**2 / (D * slowest_beta(ratio)**2)
    assert abs(from_modes / from_root - 1) < 1e-4

# Small-storage expansion of the slowest time in units of d^2/D
for ratio in [0.03, 0.1]:
    expansion = 1 / ratio + 1 / 3 + ratio / 45
    assert abs(1 / slowest_beta(ratio)**2 - expansion) < 0.01 * ratio**2

# A cap with large storage must break the simple law
s_large = 50.0 * L / d
tau_large = simple_time(s_large, D, d, L)
modes_large = diffusion_modes(s_large, D, d, L)
slow_large = 1 / modes_large[0][0]
limit_large = 4 * d**2 / (np.pi**2 * D)
times_large = np.linspace(0, 5 * tau_large, 201)
error_large = np.max(np.abs(film_deficit(times_large, modes_large)
                            - np.exp(-times_large / tau_large)))
assert error_large > 0.5
assert abs(slow_large / limit_large - 1) < 0.05

# Exact integral time, on cases where every term matters, and on the example
for case in [(0.7, 1.3, 1.0, 0.8, 0.9, 1.7), (3.0, 0.5, 0.6, 1.5, 2.0, 0.4),
             (0.2, 2.0, 1.4, 0.9, 0.1, 5.0), (s, D, d, L, D_film, k)]:
    rates, amplitudes = diffusion_modes(*case)
    assert abs(np.sum(amplitudes / rates) / integral_time(*case) - 1) < 1e-4

modes_full = diffusion_modes(s, D, d, L, D_film, k)
T_full = integral_time(s, D, d, L, D_film, k)
slow_full = 1 / modes_full[0][0]
slow_coarse = 1 / diffusion_modes(s, D, d, L, D_film, k, cells=100)[0][0]
assert abs(slow_full / slow_coarse - 1) < 1e-4


# Film with saturable sites: final filling 1/2, slope there equal to s
def saturable_time(initial_filling):
    half_value = s / 4
    target = 0.5 + (initial_filling - 0.5) / np.e

    def rate(t, filling):
        cap_side = half_value * filling / (1 - filling)
        return D * (half_value - cap_side) / (d * L)

    def reached(t, filling):
        return filling[0] - target
    reached.terminal = True
    solution = solve_ivp(rate, (0, 10 * tau), [initial_filling],
                         events=reached, rtol=1e-10, atol=1e-12)
    return solution.t_events[0][0]


# Ambient activity doubled (from 1/2 to 1) or halved (from 2 to 1)
filling_up, filling_down = 0.5 / 1.5, 2.0 / 3.0
time_up, time_down = saturable_time(filling_up), saturable_time(filling_down)
for start, measured in [(filling_up, time_up), (filling_down, time_down)]:
    predicted = tau * (1 + 2 * (0.5 - start) * (1 - np.exp(-1)))
    assert abs(measured / predicted - 1) < 1e-6
assert time_down < tau < time_up

# Temperature dependence assumed for the product s*D
boltzmann_eV = constants.k / constants.e


def time_at(temperature):
    return tau * np.exp(activation_eV / boltzmann_eV
                        * (1 / temperature - 1 / T_anneal))


fraction_hour = 1 - np.exp(-hour / tau)
fraction_full = 1 - film_deficit(np.array([hour]), modes_full)[0]

print("INPUTS (rough, round model values)")
print(f"film thickness L = {L:.0f} nm")
print(f"cap thickness d = {d:.0f} nm")
print(f"partition ratio s (cap/film) = {s:.2f}")
print(f"cap diffusivity D = {D_cm2:.1e} cm2/s")
print(f"film diffusivity D_film = {D_film_cm2:.1e} cm2/s")
print(f"surface exchange coefficient k = {k:.0f} nm/s")
print(f"anneal temperature = {T_anneal:.0f} K")
print(f"activation energy of s*D = {activation_eV:.1f} eV")
print("SIMPLE LAW")
print(f"cap resistance d/(s*D) = {d / (s * D):.1f} s/nm")
print(f"relaxation time tau = {tau:.0f} s = {tau / hour:.2f} h")
print(f"relaxed fraction after 3600 s = {fraction_hour:.3f}")
print(f"time for 90 % relaxation = {tau * np.log(10):.0f} s")
print("CAP STORAGE, FILM WELL MIXED")
print(f"storage ratio s*d/L = {epsilon:.4f}")
print(f"cap diffusion time d^2/D = {d**2 / D:.1f} s")
print(f"slowest time from beta = {d**2 / D / slowest_beta(epsilon)**2:.2f} s")
print(f"largest error of exponential curve = {curve_error:.5f}")
print("FAILURE CASE, SAME L, d, D")
print(f"s = {s_large:.0f}, s*d/L = {s_large * d / L:.0f}")
print(f"simple law = {tau_large:.2f} s")
print(f"slowest time from diffusion = {slow_large:.2f} s")
print(f"limit 4 d^2/(pi^2 D) = {limit_large:.2f} s")
print("ADDITIONS TO THE INTEGRAL TIME")
print(f"cap storage d^2/(2D) = {d**2 / (2 * D):.1f} s")
print(f"film diffusion L^2/(3 D_film) = {L**2 / (3 * D_film):.1f} s")
print(f"surface exchange L/(s*k) = {L / (s * k):.1f} s")
print(f"surface exchange of cap store d/k = {d / k:.1f} s")
print(f"integral time T = {T_full:.1f} s")
print(f"excess of T over tau = {100 * (T_full / tau - 1):.1f} %")
print(f"slowest time with these additions = {slow_full:.1f} s")
print(f"its shift, 100 to 200 cells/layer = {slow_full - slow_coarse:.1e} s")
print(f"relaxed fraction after 3600 s, with additions = {fraction_full:.3f}")
print("OTHER NEGLECTED EFFECTS")
print(f"1/e time, activity doubled, saturable film = {time_up:.0f} s")
print(f"1/e time, activity halved, saturable film = {time_down:.0f} s")
print(f"tau if anneal is 10 K cooler = {time_at(T_anneal - 10):.0f} s")
print(f"tau if anneal is 10 K hotter = {time_at(T_anneal + 10):.0f} s")
print(f"tau extrapolated to {T_use:.0f} K = "
      f"{time_at(T_use) / constants.year:.1e} years")
print(f"lateral reach sqrt(D_film*tau) = {np.sqrt(D_film * tau):.0f} nm")
print("all assertions hold")
```

Running it gives:

```
INPUTS (rough, round model values)
film thickness L = 40 nm
cap thickness d = 10 nm
partition ratio s (cap/film) = 0.01
cap diffusivity D = 1.0e-13 cm2/s
film diffusivity D_film = 5.0e-14 cm2/s
surface exchange coefficient k = 20 nm/s
anneal temperature = 623 K
activation energy of s*D = 1.2 eV
SIMPLE LAW
cap resistance d/(s*D) = 100.0 s/nm
relaxation time tau = 4000 s = 1.11 h
relaxed fraction after 3600 s = 0.593
time for 90 % relaxation = 9210 s
CAP STORAGE, FILM WELL MIXED
storage ratio s*d/L = 0.0025
cap diffusion time d^2/D = 10.0 s
slowest time from beta = 4003.33 s
largest error of exponential curve = 0.00051
FAILURE CASE, SAME L, d, D
s = 200, s*d/L = 50
simple law = 0.20 s
slowest time from diffusion = 4.22 s
limit 4 d^2/(pi^2 D) = 4.05 s
ADDITIONS TO THE INTEGRAL TIME
cap storage d^2/(2D) = 5.0 s
film diffusion L^2/(3 D_film) = 106.7 s
surface exchange L/(s*k) = 200.0 s
surface exchange of cap store d/k = 0.5 s
integral time T = 4312.2 s
excess of T over tau = 7.8 %
slowest time with these additions = 4310.8 s
its shift, 100 to 200 cells/layer = -3.9e-03 s
relaxed fraction after 3600 s, with additions = 0.566
OTHER NEGLECTED EFFECTS
1/e time, activity doubled, saturable film = 4843 s
1/e time, activity halved, saturable film = 3157 s
tau if anneal is 10 K cooler = 5760 s
tau if anneal is 10 K hotter = 2810 s
tau extrapolated to 350 K = 4.7e+03 years
lateral reach sqrt(D_film*tau) = 141 nm
all assertions hold
```
